# Coulomb Diamonds of a Gated Silicon Island: Slopes and Height, part 2

A small silicon island exchanges electrons with a source and a drain through tunnel barriers, and a gate acts on it through an insulator. In a map of current against gate voltage \(V_G\) and drain voltage \(V\), each dark diamond is a region where the electron number \(N\) is fixed and, at zero temperature, no current flows. The aim is to relate the shape of the diamond to the island's capacitances.

The capacitances to source, drain and gate are \(C_S\), \(C_D\) and \(C_G\), assumed constant, with sum \(C\). The elementary charge is \(e>0\). Units are aF, mV and meV. The energy of adding the \(N\)-th electron, apart from the lead term, is

\[
\mu_N=\frac{e^2}{C}\left(N-\frac12-\frac{q_0}{e}\right)+\varepsilon_N-\frac{e}{C}\sum_iC_iV_i ,
\]

where \(q_0\) is a fixed background charge, \(\varepsilon_N\) a single-particle level and \(V_i\) the voltage of electrode \(i\). Entry from lead \(j\) costs \(\mu_{N+1}+eV_j\), and exit to it costs \(-\mu_N-eV_j\). These costs include the work of the batteries. The spacing of the \(\mu_N\) is \(E_{\rm add}=e^2/C+\Delta\), with \(\Delta=\varepsilon_{N+1}-\varepsilon_N\).

With the source grounded, the falling slope, rising slope (both \(dV/dV_G\)), half height and width are

\[
s_-=-\frac{C_G}{C_D},\qquad s_+=\frac{C_G}{C_S+C_G},\qquad
h=\frac{E_{\rm add}}{e},\qquad w=\frac{C}{C_G}h .
\]

The half height runs from \(V=0\) to either tip; the width is measured between the left and right corners at \(V=0\).

With a divided bias, \(V_S=-\beta V\) and \(V_D=(1-\beta)V\), \(h\) and \(w\) are unchanged, but

\[
s_-=-\frac{C_G}{C_D+\beta C_G},\qquad
s_+=\frac{C_G}{C_S+(1-\beta)C_G}.
\]

Symmetric bias means \(\beta=1/2\). In either convention

\[
\frac1{|s_-|}+\frac1{s_+}=\frac C{C_G}.
\]

The inverse of this sum, \(C_G/C\), is the lever arm: the energy in electronvolts by which one volt on the gate moves the island levels.

Q: Put numbers in. I want to see a silicon island, not three letters.

A: Take \(C_S=4\) aF, \(C_D=12\) aF and \(C_G=16\) aF, so \(C=32\) aF. These are rough values for a lithographic silicon single-electron transistor with an SiO2 gate oxide. An area of 100 nm × 50 nm under 10 nm of oxide with relative permittivity 3.9 has a parallel-plate capacitance of 17.3 aF, close to the chosen \(C_G\).

With the source grounded and \(\Delta=0\),

\[
s_-=-\frac{16}{12}=-1.333,\qquad s_+=\frac{16}{4+16}=0.8 ,
\]

\[
h=\frac{e}{32\ {\rm aF}}=5.007\ {\rm mV},\qquad
w=\frac{32}{16}\times5.007\ {\rm mV}=10.01\ {\rm mV}.
\]

The charging energy \(e^2/C\) is 5.007 meV, or \(1.84\times10^{-4}\) hartree. The tip-to-tip height is 10.01 mV. It equals the width here because \(C=2C_G\). The upper tip lies \(5.007/0.8=6.26\) mV to the right of the left corner, so the diamond leans to the right above \(V=0\).

Q: And with my symmetric bias?

A: For \(\beta=1/2\) the slopes are \(-16/(12+8)=-0.8\) and \(16/(4+8)=1.333\). The half height stays at 5.007 mV. The two magnitudes have changed places, which is an accident of these capacitances: it requires \(C_D+C_G/2=C_S+C_G\), or \(C_D-C_S=C_G/2\), and here both sides are 8 aF. The same device thus leans the other way under another bias convention. A slope without its bias convention does not determine the capacitances.

Q: All this rests on inequalities. Has a current been calculated that turns on where you say?

A: Yes. The tunnelling rates are needed for that. Let an event cost \(\Delta E\), and let the barrier have tunnel resistance \(R\). For dense spectra on both sides and a constant tunnelling amplitude, the rate is proportional to the number of filled initial states paired with empty final ones. With \(f\) the Fermi function and energies measured from each Fermi level,

\[
\int f(\epsilon)\,[1-f(\epsilon-\Delta E)]\,d\epsilon
=\frac{1}{e^{\Delta E/kT}-1}\int[f(\epsilon-\Delta E)-f(\epsilon)]\,d\epsilon
=\frac{\Delta E}{e^{\Delta E/kT}-1}.
\]

The first step is an identity of Fermi functions, and the last integral is the shift \(\Delta E\) between two unit steps. The prefactor follows from Ohm's law: without charging, forward minus backward rate must be \(V/(eR)\). Hence

\[
\Gamma=\frac{1}{e^2R}\,\frac{\Delta E}{e^{\Delta E/kT}-1}.
\]

At zero temperature this is \(-\Delta E/(e^2R)\) for downhill events and zero for uphill ones.

The cost of each event was computed from capacitor charges and battery work, without the formula for \(\mu_N\). The stationary probabilities of seven neighbouring charge states then gave the current, and the bias at its onset was located. For the island above, the onset lines have slopes \(-1.333\) and \(0.8\), half height 5.007 mV and width 10.01 mV. A second case had \(C_S,C_D,C_G=3,5,2\) aF, \(\Delta=4\) meV, \(\beta=0.3\) and resistances of 0.5 and 2 MΩ. There too, slopes, width and height agreed with the formulas to within 0.02% of each value.

Q: In an experiment I go the other way. I have the diamond and want the capacitances.

A: For a grounded source and \(\Delta=0\), invert the relations for the two slopes and the width:

\[
C_G=\frac ew,\qquad C_D=\frac{C_G}{|s_-|},\qquad C_S=C_G\left(\frac1{s_+}-1\right).
\]

The slopes and width of the calculated onset return \(C_G=16\) aF, \(C_D=16/1.333=12\) aF and \(C_S=16(1.25-1)=4\) aF.

If other gates are present and held at fixed voltages, they add to \(C\) but not to the moving voltages. With a grounded source they act like extra source capacitance, and the \(C_S\) found in this way includes them. With a divided bias their capacitance \(C_0\) enters both slopes, which become \(s_-=-C_G/[C_D+\beta(C_G+C_0)]\) and \(s_+=C_G/[C_S+(1-\beta)(C_G+C_0)]\); the sum of the inverse slopes is still \(C/C_G\), with \(C_0\) counted in \(C\).

Q: You set \(\Delta=0\). An island of 100 nm has quantized levels. Does that spoil the inversion?

A: It changes the scale. For free motion in the plane of a film of area \(A\), the number of orbitals with wave number below \(k\) is \(Ak^2/(4\pi)\), apart from edge corrections. With \(E=\hbar^2k^2/(2m)\), this number is \(AmE/(2\pi\hbar^2)\), so the mean orbital spacing is

\[
\delta=\frac{2\pi\hbar^2}{mA}=0.50\ {\rm meV}
\]

for an in-plane mass of 0.19 electron masses. I assume a (001) film in which only the lowest subband of the two valleys with this isotropic in-plane mass is occupied. With 100 electrons on this area, that requires the higher subbands to lie more than about 15 meV up, which calls for a film of roughly 10 nm or less, or a depletion field; in a thicker undoped film further subbands may fill and the spacing shrinks. Two spins and two valleys then give four places per orbital. If the four are degenerate, three additions in four have \(\Delta=0\), and the fourth has a \(\Delta\) that is about \(\delta\) on average. Single gaps scatter widely around this mean, from nearly zero to a few times \(\delta\).

For \(\Delta=\delta\) the half height grows from 5.007 to 5.51 mV, and the width from 10.01 to 11.02 mV. The slopes do not change. Ignoring the spacing would give \(C_G=e/w=14.5\) aF, which is 9% below the true 16 aF. The other two capacitances would be too small by the same factor, since they are obtained from \(C_G\) and the slopes.

Q: Could I not detect the error from the height of the same diamond?

A: No. Height and width both scale with \(E_{\rm add}\). Their ratio is \(w/h=C/C_G\), which the slopes already contain. The outline of one diamond gives the capacitance ratios and \(E_{\rm add}\), but it cannot divide \(E_{\rm add}\) into \(e^2/C\) and \(\Delta\). The current outside the outline can: when \(kT\) is well below \(\Delta\), tunnelling into the excited level gives a current step along a line parallel to an edge, and that line meets the diamond at \(|V|=\Delta/e\). A comparison of neighbouring diamonds can also help if some of them are known to have negligible \(\Delta\). That too needs \(kT\) well below the orbital spacing; otherwise thermal occupation spreads the spacing over all additions.

Q: My cryostat is at 4.2 K, not at zero. How sharp is the diamond then?

A: There \(kT=0.362\) meV, or 7% of \(e^2/C\). Consider small bias near a corner, where only \(N\) and \(N+1\) matter, and put \(x=\mu_{N+1}/kT\). The equilibrium probability of \(N\) is \(1/(1+e^{-x})\). Multiplied by the entry rate through barrier \(j\), it gives the rate of events in each direction:

\[
r_j=\frac{kT}{e^2R_j}\,\frac{x}{(e^x-1)(1+e^{-x})}
=\frac{kT}{e^2R_j}\,\frac{x}{2\sinh x}.
\]

A small voltage \(v\) across the barrier makes the ratio of the two opposite rates \(e^{ev/kT}\), so the net rate is \(r_jev/kT\). The barrier acts as a conductance \(e^2r_j/kT\). With the two barriers in series,

\[
\mathcal G=\frac{1}{R_S+R_D}\,\frac{x}{2\sinh x}.
\]

At \(x=0\) this is half the conductance of the two resistances alone. It falls to half its peak at \(x=\pm2.18\). Dividing the energy width by the lever arm 0.5 gives a full width in gate voltage of

\[
\frac{2\times2.18\times0.362}{0.5}\ {\rm mV}=3.15\ {\rm mV}.
\]

That is nearly a third of the diamond's width, so the corners are strongly rounded at 4.2 K. The rate used here assumes a dense island spectrum, whereas the orbital spacing estimated above, 0.50 meV, is larger than \(kT\). The width, and the leakage currents computed below with the same rate, are therefore estimates for this island. The condition \(e^2/C=10\,kT\) is met at 5.8 K, which shows that a factor of ten does not make a sharp diamond.

Q: Is the centre at least dark?

A: Mostly. With 1 MΩ in each barrier and a bias of 0.5 mV, the rate calculation gives 124 pA at a corner and 3.7 pA at the centre. The leakage is 3% of the corner current. It comes from thermally activated entry or exit, each costing about half the charging energy.

Q: There must also be a leak that needs no heat. An electron could enter while another leaves.

A: That is cotunnelling. The island holds the wrong charge only in a virtual state. At the centre and near zero bias the virtual states cost \(E_1=E_2=e^2/(2C)=2.5\) meV. Entry first and exit first lead to the same final state, and their amplitudes have the same sign, because the two tunnelling operators commute when they act on different island states. The amplitude therefore contains \(1/E_1+1/E_2\).

For one barrier the golden rule gives \(1/R=(2\pi e^2/\hbar)|t|^2DD'\), with tunnelling amplitude \(t\) and densities of states \(D\), \(D'\). Using this for both barriers in the second-order rate yields

\[
I=\frac{\hbar}{2\pi e^3R_SR_D}\left(\frac1{E_1}+\frac1{E_2}\right)^2P .
\]

Here \(P\) counts the ways to share the energy \(u=eV\) between the barriers, forward minus backward. A barrier that receives energy \(\omega\) contributes \(\omega[1+n(\omega)]\), by the integral used for \(\Gamma\), with \(n(\omega)=1/(e^{\omega/kT}-1)\). The backward rate is \(e^{-u/kT}\) times the forward one, and

\[
[1+n(\omega)][1+n(u-\omega)]\,(1-e^{-u/kT})=1+n(\omega)+n(u-\omega).
\]

So

\[
P=\int\omega(u-\omega)\,[1+n(\omega)+n(u-\omega)]\,d\omega .
\]

At zero temperature the bracket is one for \(0<\omega<u\) and zero elsewhere, which gives \(u^3/6\). The thermal parts of the two \(n\) terms each add \(2u\int_0^\infty\omega n\,d\omega=\pi^2u(kT)^2/3\). In total,

\[
P=\frac{u}{6}\left[u^2+(2\pi kT)^2\right].
\]

At 0.5 mV and 4.2 K the current is about 0.2 pA, well below the thermal leakage. This is an order of magnitude: \(2\pi kT\) is 2.3 meV, so treating the 2.5 meV denominators as constant is crude, and the dense island spectrum is an idealization. On cooling, the activated leakage falls exponentially, while cotunnelling in a dense spectrum keeps its \(u^3\) part. For this island that law fails when \(kT\) is well below the level spacing and \(eV\) is smaller than it. If the filled levels form a closed shell, there is then too little energy to leave the island excited. What remains is elastic cotunnelling, which returns the island to its initial state and gives a current proportional to \(V\) at small bias.

Q: When would tunnelling destroy the charge states themselves?

A: When \(R\) comes down to about \(h/e^2\), where \(h\) in this answer is Planck's constant and not the half height. A downhill event of energy \(|\Delta E|\) has rate \(|\Delta E|/(e^2R)\), so its lifetime broadening relative to \(|\Delta E|\) is \(\hbar/(e^2R)\). Here \(R\) is 38.7 times \(h/e^2\), and the ratio is \(1/(2\pi\times38.7)=0.4\%\).

Q: And direct source-drain tunnelling, or leakage through the gate?

A: Both can be sized by the exponent \(2\int\sqrt{2m\phi}\,dx/\hbar\) of a barrier \(\phi\). For a continuous barrier of 50 meV over 100 nm, with mass 0.19, it is 100. For the oxide I take a 3.1 eV barrier and mass 0.5, both rough. With 100 electrons on the island the sheet density is \(2\times10^{12}\) cm\(^{-2}\) and the oxide field is 0.93 MV/cm, and the exponent is 117. Both paths are negligible for these inputs. The first estimate concerns a path that bypasses the island; coherent passage through the island's own levels is the elastic cotunnelling mentioned above. The field is also far below the breakdown field of good SiO2, roughly 10 MV/cm. Without edge corrections the Fermi energy is 12.6 meV, about 35 \(kT\); hard side walls would raise it by roughly a quarter. Either way the electrons are degenerate, as a filled ladder of levels requires.

Q: How close is this to a device someone would make?

A: Capacitances from a few to some tens of attofarads and charging energies of a few millielectronvolts are ordinary for lithographic silicon islands, so the capacitances chosen here are realistic. One assumption that a real device can break is constant capacitance: gate and bias can reshape the electron cloud and the barriers. Since \(e/C\) varies inversely with \(C\), a 10% rise of \(C\) between two diamonds lowers the electrostatic half height by 9%, from 5.0 to about 4.6 mV. That is nearly as large as the effect of one orbital spacing, with the opposite sign. A trend in the heights should therefore be compared with a trend in the slopes before it is assigned to level spacing. Even this comparison is incomplete, because a common scaling of all three capacitances changes the height and leaves the slopes alone. The numerical output below lists the main values for this island.

## Values computed for the example and the checks

```
C_S input: 4 aF
C_D input: 12 aF
C_G input: 16 aF
C total: 32 aF
Charging energy e^2/C: 5.007 meV
Charging energy e^2/C: 0.000184 hartree
Lever arm C_G/C: 0.5
Falling slope, formula: -1.333
Falling slope, current onset: -1.333
Rising slope, formula: 0.8
Rising slope, current onset: 0.8
Half height, formula: 5.007 mV
Half height, current onset: 5.007 mV
Tip-to-tip height: 10.01 mV
Width, formula: 10.01 mV
Width, current onset: 10.01 mV
Upper tip right of left corner: 6.259 mV
Recovered C_S: 4 aF
Recovered C_D: 12 aF
Recovered C_G: 16 aF
Symmetric bias, falling slope: -0.8
Symmetric bias, rising slope: 1.333
Symmetric bias, half height: 5.007 mV
Island length: 100 nm
Island breadth: 50 nm
Oxide thickness: 10 nm
Oxide relative permittivity: 3.9
Parallel-plate gate capacitance: 17.27 aF
In-plane mass: 0.19 electron masses
Mean orbital spacing: 0.504 meV
Mean spacing per electron state: 0.126 meV
Half height with orbital spacing: 5.511 mV
Width with orbital spacing: 11.02 mV
C_G inferred if spacing ignored: 14.54 aF
Temperature: 4.2 K
kT: 0.362 meV
kT / charging energy: 0.0723
Temperature where e^2/C = 10 kT: 5.81 K
Gate peak full width at half maximum: 3.15 mV
Each tunnel resistance: 1 MOhm
Resistance / (h/e^2): 38.7
Bias for leakage comparison: 0.5 mV
Current at diamond corner: 124 pA
Thermal leakage at centre: 3.7 pA
Cotunnelling estimate at centre: 0.19 pA
Electrons on island: 100
Electron sheet density: 2e+12 cm^-2
Fermi energy: 12.6 meV
Oxide field: 0.928 MV/cm
Oxide barrier input: 3.1 eV
Oxide tunnelling mass input: 0.5 electron masses
Gate tunnelling exponent: 117
Direct source-drain barrier input: 50 meV
Direct source-drain exponent: 99.9
```
